**Lorentzian broadening of a sheet-to-sheet tunnelling onset**

For detuning δ below alignment and joint half width Γ, the model gives I/I₀ = arccot(δ/Γ)/π and a swing S that tends to ln10·δ/q for δ ≫ Γ, where q is the elementary charge. The program asserts the constant joint density of states and the valley-offset shift by counting states on a momentum grid. It compares the full spectral integral with the arccot law, and the swing formula with the derivative of a numerically integrated Lorentzian. Further assertions cover the 2Γ²/(3δ) correction, the position of the minimum swing, the thermionic bound at δ = kT for four widths, and the gate divider against a discretized Poisson equation. They also confirm that a Gaussian of equal half width gives a falling swing at three detunings. For Γ = 10 meV at 300 K, the output shows a minimum of 31.8 mV/dec and a sub-thermionic window covering 0.70 decade of current. With Fermi occupations, gate coupling at fixed valence-sheet potential, and a single-band barrier factor taken at the valence top for every electron, the estimated swing at 100 meV is about 250 mV/dec.

## Numerical verification

```python
# Result under test: a sheet-to-sheet tunnelling step broadened by a Lorentzian
# of half width Gamma gives I/I0 = arccot(delta/Gamma)/pi and the swing
#   S = (ln10/q) (delta^2 + Gamma^2)/Gamma * arccot(delta/Gamma),
# which tends to ln10*delta/q far below alignment (ideal gating).
# delta = conduction-sheet bottom minus valence-sheet top (positive = off).
# Energies are in eV, lengths in nm, swings in V/decade unless labelled.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, log_ndtr

LN10 = np.log(10.0)
temperature = 300.0
kT = sc.k * temperature / sc.e
hbar2_2m0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # eV nm^2

# Rough parameters, regime of aligned MoS2 / hBN / WSe2
m_c, m_v = 0.45, 0.40
gamma_c, gamma_v = 0.005, 0.005
Gamma = gamma_c + gamma_v
a_c, a_v = 0.316, 0.328              # lattice constants, nm
gap_inter = 1.0                      # flat-band interlayer gap, eV
d_spacer, eps_spacer = 1.3, 3.5
d_oxide, eps_oxide = 2.0, 20.0
barrier_c, m_barrier = 2.2, 0.5      # spacer barrier above conduction sheet
V_drain = 0.5
mu_red = m_c * m_v / (m_c + m_v)
thermionic = LN10 * kT


def current(delta):
    return np.arctan2(Gamma, delta) / np.pi


def swing(delta):
    return LN10 * (delta**2 + Gamma**2) / Gamma * np.arctan2(Gamma, delta)


# --- Step onset: count momentum states on a grid, with valley offset Q
Q = 4 * np.pi / 3 * (1 / a_c - 1 / a_v)
shift = hbar2_2m0 * Q**2 / (m_c + m_v)
k = np.linspace(-2.0, 2.0, 2001)
kx, ky = np.meshgrid(k, k)
pair_energy = hbar2_2m0 * (((kx - Q)**2 + ky**2) / m_c + (kx**2 + ky**2) / m_v)
cell = (k[1] - k[0])**2 / (2 * np.pi)**2
jdos = mu_red / (4 * np.pi * hbar2_2m0)                  # per eV nm^2, one spin
assert abs(pair_energy.min() - shift) < 1e-5
for low, high in ((0.0, 0.1), (0.1, 0.2), (0.2, 0.3)):
    inside = (pair_energy >= shift + low) & (pair_energy < shift + high)
    assert abs(inside.sum() * cell / (high - low) / jdos - 1) < 5e-3
del kx, ky, pair_energy, inside

# --- Full spectral integral over transfer energy E and pair kinetic energy
# The valence top is E = 0; the kinetic-energy integral is done analytically.
share_c, share_v = mu_red / m_c, mu_red / m_v
n_nodes = 60001
angle = (np.arange(n_nodes) + 0.5) * np.pi / n_nodes - np.pi / 2
E = 0.05 * np.tan(angle)
weight = 0.05 / np.cos(angle)**2 * np.pi / n_nodes


def green_product(z_c, z_v):
    top = np.log(share_v / share_c) - 1j * np.pi + np.log(z_c) - np.log(z_v)
    return top / (share_v * z_c + share_c * z_v)


def spectral_current(delta, occupation):
    z_c = E - delta + 1j * gamma_c
    z_v = E + 1j * gamma_v
    overlap = 0.5 * (green_product(z_c, np.conj(z_v))
                     - green_product(z_c, z_v)).real / np.pi**2
    return np.sum(weight * overlap * occupation)


for delta in (-0.05, 0.0, 0.02, 0.1, 0.3):
    full = spectral_current(delta, 1.0)
    assert abs(full / current(delta) - 1) < 1e-3

# --- Swing from its definition: differentiate a numerical Lorentzian integral
mp.mp.dps = 30


def log_current_numeric(u):
    middle = abs(u) + 5
    points = [u, 0, middle, mp.inf] if u < 0 else [u, middle, mp.inf]
    return mp.log(mp.quad(lambda x: 1 / (mp.pi * (1 + x * x)), points))


def swing_numeric(u):
    h = mp.mpf("1e-4")
    slope = (log_current_numeric(u + h) - log_current_numeric(u - h)) / (2 * h)
    return float(-1 / slope)         # in units of ln10 * Gamma / q


for u in (-1.0, 0.5, 2.0, 10.0, 40.0):
    measured = swing_numeric(mp.mpf(u))
    assert abs(measured * LN10 * Gamma / swing(u * Gamma) - 1) < 1e-6
    assert measured > u
correction = (swing_numeric(mp.mpf(40)) - 40) * 40
assert abs(correction - 2 / 3) < 1e-3

# --- Minimum swing and sub-thermionic window
u_min = brentq(lambda u: 2 * u * np.arctan2(1, u) - 1, 0.1, 1.0)
search = minimize_scalar(lambda d: swing(d) * 1e3, bounds=(-0.05, 0.1),
                         method="bounded", options={"xatol": 1e-9})
assert abs(search.x / Gamma - u_min) < 1e-3
S_min = swing(u_min * Gamma)
factor_min = S_min / (LN10 * Gamma)
edge_on = brentq(lambda d: swing(d) - thermionic, -0.05, u_min * Gamma)
edge_off = brentq(lambda d: swing(d) - thermionic, u_min * Gamma, 0.1)
window_decades = np.log10(current(edge_on) / current(edge_off))
for trial_Gamma in (0.001, 0.01, 0.03, 0.1):             # bound at delta = kT
    assert trial_Gamma * swing_numeric(mp.mpf(kT / trial_Gamma)) > kT
edge_estimate = kT - 2 * Gamma**2 / (3 * kT)

# --- Contrast: Gaussian broadening of equal half width
sigma = Gamma / np.sqrt(2 * np.log(2))


def swing_gauss(delta):
    h = 1e-5
    return 2 * h * LN10 / (log_ndtr(-(delta - h) / sigma)
                           - log_ndtr(-(delta + h) / sigma))


assert swing_gauss(0.2) < swing_gauss(0.1) < swing_gauss(0.05)

# --- Neglected: Fermi occupations (source level at the valence top)
fermi_window = expit(-E / kT) - expit(-(E + V_drain) / kT)


def slope_occupied(delta):
    h = 5e-4
    return np.log(spectral_current(delta - h, fermi_window)
                  / spectral_current(delta + h, fermi_window)) / (2 * h)


def swing_occupied(delta):
    return LN10 / slope_occupied(delta)


edge_occupied = brentq(lambda d: swing_occupied(d) - thermionic, 0.01, 0.2)
assert swing_occupied(0.2) > swing_occupied(0.1) > thermionic

# --- Neglected: gate coupling, divider against a discretized Poisson equation
C_oxide = sc.epsilon_0 * eps_oxide / (d_oxide * 1e-9)
C_spacer = sc.epsilon_0 * eps_spacer / (d_spacer * 1e-9)
coupling = C_oxide / (C_oxide + C_spacer)
step = 0.1
n_ox, n_sp = round(d_oxide / step), round(d_spacer / step)
link = np.array([eps_oxide] * n_ox + [eps_spacer] * n_sp)
matrix = (np.diag(link[:-1] + link[1:]) - np.diag(link[1:-1], 1)
          - np.diag(link[1:-1], -1))
source = np.zeros(len(link) - 1)
source[0] = link[0]                  # unit gate voltage, grounded valence sheet
assert abs(np.linalg.solve(matrix, source)[n_ox - 1] - coupling) < 1e-9
C_quantum = sc.e**2 * m_v * sc.m_e / (np.pi * sc.hbar**2) * 0.5
edge_coupled = brentq(lambda d: swing(d) / coupling - thermionic,
                      u_min * Gamma, 0.1)


# --- Neglected: spacer barrier change with detuning (trapezoid, single-band
# WKB factor taken at the valence top for every electron)
def wkb_exponent(delta):
    left, right = barrier_c + gap_inter, barrier_c + delta
    return 2 * quad(lambda x: np.sqrt(m_barrier / hbar2_2m0
                    * (left + (right - left) * x / d_spacer)), 0, d_spacer)[0]


slope_wkb = (wkb_exponent(0.101) - wkb_exponent(0.099)) / 0.002
S_combined = LN10 / (coupling * (slope_occupied(0.1) + slope_wkb))
field = gap_inter / d_spacer * 10    # V/nm to MV/cm
mobility = sc.e * sc.hbar / (2 * gamma_c * sc.e * m_c * sc.m_e) * 1e4

print(f"temperature {temperature:.0f} K, kT {kT*1e3:.2f} meV")
print(f"thermionic limit {thermionic*1e3:.2f} mV/dec")
print(f"masses: conduction {m_c}, valence {m_v}, reduced {mu_red:.4f} m0")
print(f"half widths: {gamma_c*1e3:.1f} + {gamma_v*1e3:.1f} = {Gamma*1e3:.1f} meV")
print(f"mobility implied by conduction width {mobility:.0f} cm2/Vs")
print(f"joint density of states, one spin {jdos:.4f} /(eV nm2)")
print(f"lattice constants {a_c}, {a_v} nm; valley offset {Q:.3f} /nm")
print(f"onset shift from valley offset {shift*1e3:.2f} meV")
print("detuning meV | I/I0 | S | linear law | S with occupations (mV/dec)")
for delta in (0.01, 0.02, 0.05, 0.1, 0.2):
    print(f"{delta*1e3:6.0f} | {current(delta):.5f} | {swing(delta)*1e3:.2f} | "
          f"{LN10*delta*1e3:.2f} | {swing_occupied(delta)*1e3:.2f}")
print(f"numerical coefficient of Gamma^2/delta {correction:.4f}")
print(f"minimum at delta/Gamma {u_min:.4f}, delta {u_min*Gamma*1e3:.2f} meV")
print(f"minimum swing {S_min*1e3:.2f} mV/dec = {factor_min:.4f} ln10 Gamma/q")
print(f"largest Gamma with a sub-thermionic window {kT/factor_min*1e3:.2f} meV")
print(f"window edges in detuning {edge_on*1e3:.2f} to {edge_off*1e3:.2f} meV")
print(f"off-side edge from two-term expansion {edge_estimate*1e3:.2f} meV")
print(f"I/I0 at edges {current(edge_on):.4f}, {current(edge_off):.4f}")
print(f"current change inside window {window_decades:.3f} decades")
for ratio in (0.1, 0.01):
    print(f"detuning for I/I0 = {ratio}: {Gamma/np.tan(np.pi*ratio)*1e3:.1f} meV")
print(f"Gaussian of equal half width: sigma {sigma*1e3:.2f} meV")
print(f"Gaussian swing at 50, 100, 200 meV: {swing_gauss(0.05)*1e3:.2f}, "
      f"{swing_gauss(0.1)*1e3:.2f}, {swing_gauss(0.2)*1e3:.2f} mV/dec")
print(f"drain bias {V_drain} V; source Fermi level at valence top")
print(f"thermionic crossing with occupations {edge_occupied*1e3:.2f} meV")
print(f"oxide {d_oxide} nm, permittivity {eps_oxide}; "
      f"spacer {d_spacer} nm, permittivity {eps_spacer}")
print(f"capacitances: oxide {C_oxide*100:.2f}, spacer {C_spacer*100:.2f}, "
      f"valence quantum {C_quantum*100:.2f} uF/cm2")
print(f"gate coupling {coupling:.4f}")
print(f"with this coupling alone: minimum {S_min/coupling*1e3:.2f} mV/dec, "
      f"crossing {edge_coupled*1e3:.2f} meV")
print(f"interlayer gap {gap_inter} eV; spacer field at alignment {field:.2f} MV/cm")
print(f"spacer barrier {barrier_c+gap_inter:.1f} to {barrier_c:.1f} eV, "
      f"mass {m_barrier} m0")
print(f"single-band WKB factor at alignment {np.exp(-wkb_exponent(0.0)):.2e}")
print(f"log slope at 100 meV: barrier {slope_wkb:.3f}, "
      f"simple model {LN10/swing(0.1):.3f} /eV")
print(f"combined swing at 100 meV {S_combined*1e3:.1f} mV/dec")
print("OK")
```

Running it gives:

```
temperature 300 K, kT 25.85 meV
thermionic limit 59.53 mV/dec
masses: conduction 0.45, valence 0.4, reduced 0.2118 m0
half widths: 5.0 + 5.0 = 10.0 meV
mobility implied by conduction width 257 cm2/Vs
joint density of states, one spin 0.4423 /(eV nm2)
lattice constants 0.316, 0.328 nm; valley offset 0.485 /nm
onset shift from valley offset 10.54 meV
detuning meV | I/I0 | S | linear law | S with occupations (mV/dec)
    10 | 0.25000 | 36.17 | 23.03 | 32.02
    20 | 0.14758 | 53.38 | 46.05 | 46.34
    50 | 0.06283 | 118.18 | 115.13 | 105.99
   100 | 0.03173 | 231.79 | 230.26 | 224.37
   200 | 0.01590 | 461.28 | 460.52 | 423.23
numerical coefficient of Gamma^2/delta 0.6666
minimum at delta/Gamma 0.4290, delta 4.29 meV
minimum swing 31.78 mV/dec = 1.3801 ln10 Gamma/q
largest Gamma with a sub-thermionic window 18.73 meV
window edges in detuning -5.14 to 23.06 meV
off-side edge from two-term expansion 23.27 meV
I/I0 at edges 0.6511, 0.1302
current change inside window 0.699 decades
detuning for I/I0 = 0.1: 30.8 meV
detuning for I/I0 = 0.01: 318.2 meV
Gaussian of equal half width: sigma 8.49 meV
Gaussian swing at 50, 100, 200 meV: 3.23, 1.65, 0.83 mV/dec
drain bias 0.5 V; source Fermi level at valence top
thermionic crossing with occupations 27.53 meV
oxide 2.0 nm, permittivity 20.0; spacer 1.3 nm, permittivity 3.5
capacitances: oxide 8.85, spacer 2.38, valence quantum 13.39 uF/cm2
gate coupling 0.7879
with this coupling alone: minimum 40.33 mV/dec, crossing 16.61 meV
interlayer gap 1.0 eV; spacer field at alignment 7.69 MV/cm
spacer barrier 3.2 to 2.2 eV, mass 0.5 m0
single-band WKB factor at alignment 1.94e-07
log slope at 100 meV: barrier 1.464, simple model 9.934 /eV
combined swing at 100 meV 249.2 mV/dec
OK
```
